\section*{XPS atomic percentages of layered films are not depth averages}

\section{The argument under comment}

A film grown by atomic layer deposition is meant to hold equal numbers of aluminium and hafnium atoms per unit area: an Al$_2$O$_3$ layer on an HfO$_2$ layer, on silicon. X-ray photoelectron spectroscopy (XPS) at normal emission reports that 70.8\,\% of the cations are Al. The argument then runs as follows.

\begin{quote}
The sampling depth, from which 95\,\% of the signal comes, is 7.5\,nm. The film is only 4.5\,nm thick, so the measurement sees all of it. The reported percentage is therefore the composition averaged over the film, and the HfO$_2$ process has delivered too little hafnium.
\end{quote}

The data may be sound and the sensitivity factors correct. The question is whether the third sentence follows from the second. To decide it, one has to work out what the reported percentage averages, and with what weight.

\section{What the percentage measures}

Let $z$ be the depth below the surface and $\theta$ the emission angle from the surface normal. Assume flat layers, uniform X-ray flux and straight-line escape. An electron from depth $z$ travels a distance $z/\cos\theta$ through the solid. Let $L$ be the effective attenuation length along the path, and define $\Lambda=L\cos\theta$. A slice $dz$ removes a fraction $dz/\Lambda$ of the electrons crossing it, so the probability $w(z)$ of escape without energy loss obeys
\begin{equation}
\frac{dw}{dz}=-\frac{w}{\Lambda},\qquad w(0)=1
\quad\Longrightarrow\quad w(z)=e^{-z/\Lambda}.
\end{equation}

For element $i$ with number density $n_i(z)$, the peak area is
\begin{equation}
I_i=K_iC_i,\qquad C_i=\int_0^\infty n_i(z)\,e^{-z/\Lambda_i}\,dz ,
\end{equation}
where $K_i$ contains the cross-section, the flux and the analyser transmission. $C_i$ is an effective number of counted atoms per unit area. In a thick uniform solid the integral is $n_i\Lambda_i$, so $n_i=I_i/(K_i\Lambda_i)$. The quantification software assumed here applies this relation to any sample: it forms $C_i/\Lambda_i$ for each element and rescales the results to 100\,\%.

Suppose first that both lines have the same $\Lambda$, which then cancels. With A for Al and B for Hf, and the percentages restricted to these two cations, the reported fraction of A is
\begin{equation}
f_{\rm app}=\frac{C_A}{C_A+C_B}.
\label{eq:fapp}
\end{equation}
The true fraction is $f=N_A/(N_A+N_B)$, where $N_i=\int n_i\,dz$ carries no exponential.

\section{The bilayer}

Let A fill $0<z<t_1$ and B fill $t_1<z<t_1+t_2$, each with constant density. Then
\begin{align}
C_A&=n_A\int_0^{t_1}e^{-z/\Lambda}dz
 =n_A\Lambda\left(1-e^{-t_1/\Lambda}\right),\label{eq:CA}\\
C_B&=n_B\int_{t_1}^{t_1+t_2}e^{-z/\Lambda}dz
 =n_B\Lambda\,e^{-t_1/\Lambda}\left(1-e^{-t_2/\Lambda}\right).\label{eq:CB}
\end{align}
The buried layer is reduced twice: by the factor $e^{-t_1/\Lambda}$ from the layer above, and by attenuation within itself.

Let $W_i=C_i/N_i$ be the mean weight per atom. Since $w$ falls steadily with depth, it exceeds $e^{-t_1/\Lambda}$ throughout A and lies below that value throughout B. Hence
\begin{equation}
W_B<e^{-t_1/\Lambda}<W_A .
\end{equation}
Because $C_A/C_B=(N_A/N_B)(W_A/W_B)$, the reported ratio exceeds the true one. With a common $\Lambda$, the buried element reads low for any pair of thicknesses.

For the film in question take $t_1=2.0$\,nm, $t_2=2.5$\,nm, $n_A=35$\,nm$^{-3}$, $n_B=28$\,nm$^{-3}$ and $L=2.5$\,nm. The true contents are $35\times2.0=70$ and $28\times2.5=70$ atoms per nm$^2$, so $f=50\,\%$. At normal emission $\Lambda=L$, and
\begin{align}
C_A&=35\times2.5\times(1-e^{-0.8})=48.2\ \text{nm}^{-2},\\
C_B&=28\times2.5\times e^{-0.8}(1-e^{-1})=19.9\ \text{nm}^{-2},\\
f_{\rm app}&=\frac{48.2}{48.2+19.9}=70.8\,\%.
\end{align}
This is the reported percentage, obtained from a film with no shortage of hafnium. An average Al atom has weight 0.688 and an average Hf atom 0.284, so an Hf atom counts 0.413 times as much as an Al atom.

Reversing the layers keeps every atom but changes its depth. HfO$_2$ on top gives $C_B=28\times2.5\,(1-e^{-1})$ and $C_A=35\times2.5\,e^{-1}(1-e^{-0.8})$, and the reported Al share drops to 28.6\,\%. Two films with the same depth-averaged composition thus report 70.8\,\% and 28.6\,\%.

\section{Where the inference fails}

The sampling depth is defined for a thick uniform solid. The fraction of its signal that comes from above depth $d$ is $1-e^{-d/\Lambda}$. Setting this to 0.95 at normal emission gives
\begin{equation}
d_{95}=L\ln 20=7.5\ \text{nm}.
\end{equation}
At that depth the weight is $e^{-\ln20}=1/20$. Atoms inside the sampling depth therefore have weights anywhere between 1 and 0.05. That a film is thinner than $d_{95}$ shows that its deepest atoms still have a weight above 0.05. It does not show that they count equally.

The error can be written for any profile. Let $n=n_A+n_B$ and let $x(z)=n_A/n$ be the local fraction of A. Denote by $\langle g\rangle=\int g\,n\,dz/\int n\,dz$ the average of $g$ over all A and B atoms. Then $f=\langle x\rangle$. In Eq.~(\ref{eq:fapp}) the numerator is proportional to $\langle xw\rangle$ and the denominator, with the same constant, to $\langle w\rangle$. Therefore
\begin{equation}
f_{\rm app}-f=\frac{\langle xw\rangle}{\langle w\rangle}-\langle x\rangle
=\frac{\langle xw\rangle-\langle x\rangle\langle w\rangle}{\langle w\rangle}
=\frac{\operatorname{Cov}(x,w)}{\langle w\rangle}.
\label{eq:cov}
\end{equation}
For the bilayer this is $0.1011/0.4862=0.208$, the 20.8 percentage points between 50\,\% and 70.8\,\%.

Equation~(\ref{eq:cov}) states what the argument needed: the local composition must be uncorrelated with the escape probability. A uniform film satisfies this at every angle and every thickness, because $x$ is then constant. A bilayer never does: its composition is tied to depth by design, and the covariance is nonzero, as the inequality between $W_A$ and $W_B$ showed.

\section{When the depth average is recovered}

If $\Lambda$ is much larger than the film thickness, $w\simeq1-z/\Lambda$ and $\langle w\rangle\simeq1$, so to first order the error is $-\operatorname{Cov}(x,z)/\Lambda$. Let $z_A$ and $z_B$ be the mean depths of the A and B atoms. Then $\langle xz\rangle=fz_A$ and $\langle z\rangle=fz_A+(1-f)z_B$, which gives
\begin{align}
\operatorname{Cov}(x,z)&=fz_A-f\left[fz_A+(1-f)z_B\right]
=f(1-f)(z_A-z_B),\\
f_{\rm app}-f&\simeq f(1-f)\,\frac{z_B-z_A}{\Lambda}.
\label{eq:first}
\end{align}

When the mean depths differ, as in any bilayer, the error vanishes only as $1/\Lambda$; when they coincide, as in a symmetric A/B/A stack, the first-order term is zero and the error falls faster. Here $z_A=1.00$\,nm and $z_B=3.25$\,nm. For $L=10$\,nm, a rough value for photoelectrons of several keV, Eq.~(\ref{eq:first}) gives an error of $0.25\times2.25/10=0.056$ and a share of 55.6\,\%. The full formula gives the same to this accuracy. Hard X-rays giving this $L$ thus reduce the bias for this film but leave more than five points of it. At $L=2.5$\,nm the first-order share is 72.5\,\%, against 70.8\,\% from the full expression. The film is then thicker than $\Lambda$, outside the range of the expansion, so the closeness of these two values is no general guide: for two 4\,nm layers holding equal numbers of cations, the first-order and full expressions give 90.0 and 83.2\,\%.

Keeping the substrate in the table raises a separate difficulty. With 50 Si atoms per nm$^3$ below the film, and the same $L$, the reported percentages become 54.3 Al, 22.4 Hf and 23.3 Si. For a substrate that is thick on this scale, a depth average depends on where one stops averaging, so these figures have no unique depth average to agree with.

\section{A condition on the correction}

It would be too strong to replace the argument by the rule that a buried layer always reads low. That was shown for a common $\Lambda$. If the lines differ, the reported weight of an atom of element $i$ is
\begin{equation}
\frac{e^{-z/\Lambda_i}}{\Lambda_i}.
\end{equation}
In a film much thinner than both attenuation lengths the exponentials are close to 1, and the weights tend to $1/\Lambda_i$. The software divides by the depth that would have supplied signal in a thick solid, although the film does not fill that depth. The element with the shorter $\Lambda_i$ is then overstated, even if it lies underneath.

Take 0.4\,nm of the A layer on 0.5\,nm of the B layer, again with equal atoms per area. With $L=2.5$\,nm for both lines the Al share is 54.5\,\%, and the buried element reads low. Now let the buried element be measured through a model line with $L_B=1.5$\,nm, all else held fixed:
\begin{equation}
f_{\rm app}=\frac{35\,(1-e^{-0.4/2.5})}
{35\,(1-e^{-0.4/2.5})+28\,e^{-0.4/1.5}(1-e^{-0.5/1.5})}=46.0\,\%.
\end{equation}
The buried element now reads high. For these two attenuation lengths and this thickness ratio, the reversal is lost once the film is thicker than about 1.3\,nm. This limit scales with the attenuation lengths: if both were four times longer, it would be about 5.3\,nm. The reversal arises here because the buried element is measured through the line with the shorter attenuation length.

\section{What a second angle adds}

A single percentage cannot decide between a shortage of hafnium and a layered structure: a uniform film with 70.8\,\% Al would report the same value. Tilting the sample separates the two. Dividing Eq.~(\ref{eq:CA}) by Eq.~(\ref{eq:CB}) and multiplying numerator and denominator by $e^{t_1/\Lambda}$ gives
\begin{equation}
R=\frac{C_A}{C_B}=\frac{n_A}{n_B}\,
\frac{e^{t_1/\Lambda}-1}{1-e^{-t_2/\Lambda}} .
\label{eq:R}
\end{equation}
With $s=1/\Lambda$,
\begin{equation}
\frac{d\ln R}{ds}=\frac{t_1}{1-e^{-t_1s}}-\frac{t_2}{e^{t_2s}-1}>0 .
\end{equation}
The sign follows because $1-e^{-u}<u<e^u-1$ for $u>0$, which makes the first term larger than $1/s$ and the second smaller than $1/s$. Tilting shortens $\Lambda$, so the share of the top element must rise. At $60^\circ$, where $\Lambda=1.25$\,nm, the bilayer reports 85.1\,\% Al. With a common $\Lambda$, the uniform film stays at 70.8\,\%.

If the layer order, the densities and $L$ are known, two angles also give the thicknesses. Solving Eq.~(\ref{eq:R}) at normal emission for $t_1$ yields
\begin{equation}
t_1=L\ln\left[1+\frac{n_B}{n_A}R(0^\circ)\left(1-e^{-t_2/L}\right)\right].
\end{equation}
Inserting this in Eq.~(\ref{eq:R}) at $60^\circ$ leaves one equation for $t_2$. Noise-free model data return 2.00 and 2.50\,nm. If the $60^\circ$ share is one percentage point too high, the result is 2.13 and 2.95\,nm.

For this film the buried thickness is the more fragile one: the one-point error moves $t_2$ by 18\,\% and $t_1$ by about 6\,\%. From Eq.~(\ref{eq:R}), $\partial\ln R/\partial t_2=-1/[\Lambda(e^{t_2/\Lambda}-1)]$, which becomes small once the buried layer is thicker than $\Lambda$: its lower part then adds little signal. Layers much thinner than $\Lambda$ are also poorly determined, for a different reason: $R$ then tends to $n_At_1/(n_Bt_2)$ at both angles, which fixes the ratio of the thicknesses but hardly their size. The areal contents inferred from the faulty data are $35\times2.13\simeq75$ and $28\times2.95\simeq83$ atoms per nm$^2$, or about 47\,\% Al. Even with this error, the two-angle analysis lies far closer to the true 50\,\% than the uncorrected percentage does.

\section{How far a real film departs from the model}

The densities are rough values (the Al figure suits amorphous alumina; the Hf figure, about 9.8\,g\,cm$^{-3}$, is close to that of crystalline HfO$_2$, and amorphous films are usually somewhat less dense), and 2.5\,nm is a rough attenuation length for Al~2p and Hf~4f electrons excited by Al~K$\alpha$ radiation. Their kinetic energies, both between 1.4 and 1.5\,keV, differ by about 4\,\%, close enough for a common $L$ to be a fair start. The value of the common $L$ matters: changing it to 2.0 or 3.0\,nm moves the reported Al share at normal emission to 75.1 or 67.7\,\%. An Al signal overstated by 10\,\% through its sensitivity factor gives 72.7\,\%.

Other departures, each introduced alone, change the 70.8\,\% less, with one exception noted in the first item:
\begin{itemize}
\item attenuation lengths of 2.8\,nm in Al$_2$O$_3$ and 2.0\,nm in HfO$_2$, while the software still divides both signals by one common length: 71.9\,\% (dividing each signal by the length in its own oxide would instead give 64.6\,\%, the largest change in this section);
\item the energy difference between the lines, with 1.0\,nm of carbon on top: 70.4\,\% (with a common $\Lambda$ the carbon would cancel from the ratio);
\item an interface mixed over a Gaussian width of 0.4\,nm: 70.2\,\%;
\item a top layer 1.5\,nm thick over half the area and 2.5\,nm over the other half: 70.0\,\%;
\item an analyser accepting $\pm10^\circ$: 70.9\,\%;
\item isotropic elastic scattering in one collision out of five, with the mean escape depth at normal emission held at 2.5\,nm: 70.2\,\%.
\end{itemize}
X-ray absorption with a decay length of 1000\,nm, measured in depth, shifts the share by less than 0.1 point; at grazing incidence this length is shorter and the shift larger. Taken singly and at the sizes assumed, none of these effects brings the reported value near 50\,\%.

Elastic scattering also affects the thickness analysis. It lowers the share from 70.8 to 70.2\,\% at normal emission and from 85.1 to 84.3\,\% at $60^\circ$. Put into the two-angle equations, the shares 70.2 and 84.3\,\% give thicknesses of about 1.9 and 2.4\,nm instead of 2.0 and 2.5\,nm. The two shifts partly offset each other: lowering the $60^\circ$ share alone would give $t_2\simeq2.2$\,nm. For this film, an error of about one point at one angle only, like the one that moved $t_2$ by 0.45\,nm, is thus more harmful than scattering of the assumed strength.

\section{Recommendation}

The claim of a hafnium deficit should be withdrawn unless further data support it. The measured 70.8\,\% can stand as an escape-weighted cation percentage at normal emission, stated together with the angle and the line used for each element. A statement about the atoms actually deposited needs further information, such as a layer model constrained by a second angle or by an independent thickness measurement, or a method that counts atoms per area without this depth weighting. The numerical output after this text lists most of the values used here; the others follow from them by the formulas given.

\section*{Table of computed values}
\begin{verbatim}
Al density 35, Hf density 28 atoms/nm^3
Al2O3 on top 2.0 nm, HfO2 below 2.5 nm
attenuation length L 2.5 nm
atoms per area: Al 70.0, Hf 70.0 nm^-2
true Al share of cations 50.0 %
counted atoms at 0 deg: Al 48.18, Hf 19.88 nm^-2
mean weight per atom: Al 0.688, Hf 0.284
weight at the interface 0.449
Hf/Al weight ratio 0.413
reported Al share: 0 deg 70.8 %, 60 deg 85.1 %
random-escape Al share: 0 deg 70.8 %, 60 deg 85.0 %
covariance 0.1011, mean weight 0.4862, error 20.8 points
reversed order, 0 deg: Al share 28.6 %
mean depths: Al 1.00 nm, Hf 3.25 nm
first-order Al share at L = 2.5 nm: 72.5 %
Al share for L = 10 nm: 55.6 %, first order 55.6 %
95 % sampling depth 7.49 nm, film 4.5 nm
with Si kept (50 nm^-3): Al 54.3, Hf 22.4, Si 23.3 %
thin film 0.4/0.5 nm, common L 2.5 nm: Al share 54.5 %
same thin film, buried line L 1.5 nm: Al share 46.0 %
two-angle thicknesses: 2.00 and 2.50 nm
same, 60 deg share 1 point high: 2.13 and 2.95 nm
Neglected effects: Al share at 0 deg unless stated
L 2.8 nm in Al2O3, 2.0 nm in HfO2: 71.9 %
kinetic energies Al 1412 eV, Hf 1470 eV; Hf line L 2.58 nm
line energies and 1.0 nm carbon: 70.4 %
interface mixing, sigma 0.4 nm: 70.2 %
top layer half 1.5, half 2.5 nm: 70.0 %
acceptance +-10 deg: at 0 deg 70.9 %, at 60 deg 84.9 %
Al sensitivity factor off by 10 %: 72.7 %
L = 2.0 nm: 75.1 %, L = 3.0 nm: 67.7 %
X-ray absorption length 1000 nm: shift 0.045 points
elastic scattering, albedo 0.2: 0 deg 70.2 %, 60 deg 84.3 %
\end{verbatim}
